**Strip-electrode impedance: network test and hafnia capacitor example**

The program tests $Z=R\coth(\sqrt{RY})/\sqrt{RY}$ and its low-frequency form $1/Y+R/3$, where $R$ is the end-to-end strip resistance and $Y$ the total film admittance. It asserts that the formula agrees with a resistor–capacitor network solved from Kirchhoff's laws; the largest relative difference over five loads is $7.8\times10^{-5}$. Exact rational algebra on the line equation gives the series coefficients 1, 1/3, −1/45 and 2/945. Further assertions cover the mean voltage drop, the dissipated power, the apparent capacitances, the high-frequency limit, contacts at both ends and a resistive counter-electrode. A two-dimensional calculation for an electrode with thickness-to-length ratio 0.1 gives a resistance 0.98% above $R/3$, close to the square of that ratio. For the example, with rough typical inputs, the output shows $R=80\ \Omega$, $R/3=26.67\ \Omega$ and a 1% limit of 9.48 MHz for a lossless film. The program also prints estimates of neglected effects; these are sizes computed from assumed inputs, not tests.

## Numerical verification

```python
"""Impedance of a resistive strip electrode on a capacitor film.

Result under test: a strip contacted along one edge, above an equipotential
counter-electrode, has Z = R coth(sqrt(R Y)) / sqrt(R Y), and at low frequency
Z = 1/Y + R/3 + ...
R: end-to-end strip resistance; C: total film capacitance;
Y = j w C (1 - j tan_delta): total film admittance, time factor exp(+j w t);
p = R Y: dimensionless load; tau = R C; u = x/L: position from the contact.
Tests use R = 1, so that p is the film admittance.
"""
import numpy as np
import sympy as sp
from scipy import sparse
from scipy.sparse.linalg import spsolve
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import epsilon_0, mu_0


def strip_impedance(resistance, admittance):
    s = np.sqrt(complex(resistance * admittance))
    return resistance / (s * np.tanh(s))


def chain(cells, left_fixed, right_fixed):
    """Kirchhoff matrix of a resistor chain; contacts sit half a cell away."""
    diagonal = np.full(cells, 2.0)
    diagonal[0] = 3.0 if left_fixed else 1.0
    diagonal[-1] = 3.0 if right_fixed else 1.0
    off = -np.ones(cells - 1)
    return sparse.diags([off, diagonal, off], [-1, 0, 1], format="csc")


def network_strip(p, cells=400, both_ends=False):
    """Impedance and node voltages of a strip with R = 1, driven at 1 V."""
    matrix = cells * chain(cells, True, both_ends) + sparse.identity(cells) * (p / cells)
    source = np.zeros(cells, complex)
    source[0] = 2 * cells
    if both_ends:
        source[-1] = 2 * cells
    voltage = spsolve(matrix.tocsc(), source)
    return 1 / (p * voltage.mean()), voltage


def network_two_rails(r_top, r_bottom, admittance, opposite, cells=200):
    """Both electrodes resistive; bottom contact at same or opposite edge."""
    link = sparse.identity(cells) * (admittance / cells)
    top = (cells / r_top) * chain(cells, True, False) + link
    bottom = (cells / r_bottom) * chain(cells, not opposite, opposite) + link
    matrix = sparse.bmat([[top, -link], [-link, bottom]], format="csc")
    source = np.zeros(2 * cells, complex)
    source[0] = 2 * cells / r_top
    v = spsolve(matrix, source)
    return 1 / (admittance * np.mean(v[:cells] - v[cells:]))


def cross_section_strip(p, aspect, nx=200, ny=16):
    """Two-dimensional current flow in an electrode of thickness/length = aspect."""
    dx, dy = 1 / nx, aspect / ny
    gx, gy = dy / dx / aspect, dx / dy / aspect
    film = 1 / (1 / (2 * gy) + 1 / (p * dx))
    bottom_row = np.zeros(ny)
    bottom_row[0] = 1.0
    matrix = (gx * sparse.kron(chain(nx, True, False), sparse.identity(ny))
              + gy * sparse.kron(sparse.identity(nx), chain(ny, False, False))
              + film * sparse.kron(sparse.identity(nx), sparse.diags(bottom_row)))
    source = np.zeros(nx * ny, complex)
    source[:ny] = 2 * gx
    potential = spsolve(matrix.tocsc(), source).reshape(nx, ny)
    return 1 / (film * potential[:, 0].sum())


# Closed impedance and voltage profile against the network.
# The network error grows as |p|/(8 cells^2), below 1e-4 here.
nodes = (np.arange(400) + 0.5) / 400
worst_network_error = 0.0
for p in (0.1j, 1j + 0.02, 10j, 100j, 25.0):
    z_network, v_network = network_strip(p)
    error = abs(z_network / strip_impedance(1, p) - 1)
    worst_network_error = max(worst_network_error, error)
    s = np.sqrt(complex(p))
    profile = np.cosh(s * (1 - nodes)) / np.cosh(s)
    assert error < 2e-4
    assert np.max(abs(v_network - profile)) < 2e-4

# Low-frequency series from the differential equation, order by order.
u, q = sp.symbols("u q")
term = sp.Integer(1)
slopes = []
for order in range(4):
    first = sp.integrate(term, u)
    first = first - first.subs(u, 1)          # no current at the open end
    slopes.append(-first.subs(u, 0))          # contribution to input current
    term = sp.expand(sp.integrate(first, u))  # vanishes at the contact
reduced_admittance = sum(slopes[n] * q**n for n in range(4))
inverse = sp.series(1 / reduced_admittance, q, 0, 4).removeO()
series = [inverse.coeff(q, n) for n in range(4)]
assert slopes[:3] == [1, -sp.Rational(1, 3), sp.Rational(2, 15)]
assert series == [1, sp.Rational(1, 3), -sp.Rational(1, 45), sp.Rational(2, 945)]

# One third directly from the network, with a lossy film.
p_lossy = 0.01j * (1 - 0.02j)
z_low, v_low = network_strip(p_lossy)
network_third = (z_low - 1 / p_lossy).real
far_end_half = ((1 - v_low[-1]) * z_low).real
assert abs(network_third - 1 / 3) < 1e-4
assert abs(far_end_half - 1 / 2) < 1e-4

# Mean voltage drop and dissipated power, at a frequency where both matter.
p_mid = 3j
s_mid = np.sqrt(p_mid)
z_mid = network_strip(p_mid)[0]


def voltage_at(x):
    return np.cosh(s_mid * (1 - x)) / np.cosh(s_mid)


def current_at(x):
    return np.sinh(s_mid * (1 - x)) / np.sinh(s_mid)


mean_v = quad(lambda x: voltage_at(x).real, 0, 1)[0] + 1j * quad(lambda x: voltage_at(x).imag, 0, 1)[0]
power = quad(lambda x: abs(current_at(x))**2, 0, 1)[0]
assert abs((1 - mean_v) * z_mid - (strip_impedance(1, p_mid) - 1 / p_mid)) < 1e-4
assert abs(power - z_mid.real) < 1e-4

# Apparent capacitances and the range of the one-third law, lossless film.
wt = 0.1
z_cap = network_strip(1j * wt)[0]
parallel_deficit = 1 - (1 / z_cap).imag / wt
series_deficit = 1 + 1 / (wt * z_cap.imag)
assert abs(parallel_deficit / (2 * wt**2 / 15) - 1) < 0.01
assert abs(series_deficit / (wt**2 / 45) - 1) < 0.01
z_03 = network_strip(0.3j, cells=2000)[0]
assert abs((1 - 3 * z_03.real) / (2 * 0.3**2 / 315) - 1) < 0.02
wt_one_percent = brentq(lambda w: 3 * strip_impedance(1, 1j * w).real - 0.99, 0.5, 3)
assert abs(3 * network_strip(1j * wt_one_percent)[0].real - 0.99) < 1e-4

# High-frequency limit: length drops out, phase is -45 degrees.
z_high = network_strip(100j)[0]
assert abs(z_high * np.sqrt(100j) - 1) < 2e-4

# Other contact arrangements.
both_ends_value = network_strip(0.01j, both_ends=True)[0].real
assert abs(12 * both_ends_value - 1) < 1e-4
same_edge = network_two_rails(1.0, 0.4, 2j, False)
assert abs(same_edge / strip_impedance(1.4, 2j) - 1) < 1e-4
opposite_edge = network_two_rails(1.0, 0.4, 0.01j, True).real
assert abs(opposite_edge / (1.4 / 3) - 1) < 1e-4

# Reduction of a finite electrode thickness to a sheet.
aspect = 0.1
thickness_excess = 3 * cross_section_strip(0.01j, aspect).real - 1
assert 0.9 < thickness_excess / aspect**2 < 1.05

# Worked example: rough typical values, converted to SI units.
film_nm, eps_r, tan_delta = 10.0, 30.0, 0.02
metal_nm, rho_uohm_cm = 10.0, 20.0
length_um, width_um = 200.0, 50.0
film, metal = film_nm * 1e-9, metal_nm * 1e-9
length, width = length_um * 1e-6, width_um * 1e-6
area = length * width
sheet = rho_uohm_cm * 1e-8 / metal
R = sheet * length / width
cap_area = epsilon_0 * eps_r / film
C = cap_area * area
tau = R * C


def film_admittance(freq):
    return 2j * np.pi * freq * C * (1 - 1j * tan_delta)


f0 = 1e6
w0 = 2 * np.pi * f0
Y0 = film_admittance(f0)
Z0 = strip_impedance(R, Y0)
electrode0 = (Z0 - 1 / Y0).real
f_equal = 3 * tan_delta / (1 + tan_delta**2) / (2 * np.pi * tau)
assert abs((1 / film_admittance(f_equal)).real / (R / 3) - 1) < 1e-9
f1, f2 = 0.5e6, 2e6
r1, r2 = (strip_impedance(R, film_admittance(f)).real for f in (f1, f2))
extracted = (f2 * r2 - f1 * r1) / (f2 - f1)
assert abs(extracted / (R / 3) - 1) < 0.01

print("TESTS (R = 1)")
print(f"largest relative error, network vs formula: {worst_network_error:.1e}")
print("series coefficients of p Z/R:", ", ".join(str(c) for c in series))
print(f"network: electrode part at w tau = 0.01: {network_third:.5f}")
print(f"network: far-end drop / input current: {far_end_half:.5f}")
print(f"network: contacts at both ends: {both_ends_value:.5f}")
print(f"thickness/length 0.1: excess over 1/3 law: {100 * thickness_excess:.2f} %")
print(f"w tau where Re Z is 1% below R/3 (no loss): {wt_one_percent:.3f}")
print("EXAMPLE INPUTS (rough typical values)")
print(f"film thickness: {film_nm:.0f} nm; relative permittivity: {eps_r:.0f}")
print(f"film loss tangent: {tan_delta:.2f}")
print(f"Ru thickness: {metal_nm:.0f} nm; resistivity: {rho_uohm_cm:.0f} uOhm cm")
print(f"strip length: {length_um:.0f} um; width: {width_um:.0f} um")
print("EXAMPLE RESULTS")
print(f"sheet resistance: {sheet:.1f} Ohm/sq; strip resistance R: {R:.1f} Ohm")
print(f"capacitance per area: {cap_area * 100:.3f} uF/cm2; C: {C * 1e12:.1f} pF")
print(f"tau = R C: {tau * 1e9:.2f} ns; 1/(2 pi tau): {1e-6 / (2 * np.pi * tau):.2f} MHz")
print(f"R/3: {R / 3:.2f} Ohm")
print(f"1% limit of R/3 law (no loss): {wt_one_percent / (2 * np.pi * tau) * 1e-6:.2f} MHz")
print(f"at 1 MHz: w tau = {w0 * tau:.4f}")
print(f"at 1 MHz: Re Z = {Z0.real:.2f} Ohm, Im Z = {Z0.imag:.1f} Ohm")
print(f"at 1 MHz: film part of Re Z = {(1 / Y0).real:.2f} Ohm")
print(f"at 1 MHz: electrode part of Re Z = {electrode0:.2f} Ohm")
print(f"film part equals R/3 at {f_equal * 1e-6:.3f} MHz")
print(f"Re Z at 0.5 MHz: {r1:.2f} Ohm; at 2 MHz: {r2:.2f} Ohm")
print(f"R/3 extracted from these two: {extracted:.2f} Ohm")
print("f (MHz) | Re Z (Ohm) | electrode part (Ohm) | phase (deg) | Cp/C")
for f in (0.1e6, 1e6, 10e6, 100e6):
    y = film_admittance(f)
    z = strip_impedance(R, y)
    cp_ratio = (1 / z).imag / (2 * np.pi * f * C)
    print(f"{f * 1e-6:5.1f} | {z.real:7.2f} | {(z - 1 / y).real:6.2f} | "
          f"{np.degrees(np.angle(z)):6.2f} | {cp_ratio:.4f}")
reach = np.sqrt(2 / (2 * np.pi * 100e6 * sheet * cap_area))
print(f"signal reach at 100 MHz (no loss): {reach * 1e6:.1f} um")

# Sizes of neglected effects, from rough typical inputs.
counter_nm, counter_rho = 100.0, 10.0
counter_R = counter_rho * 1e-8 / (counter_nm * 1e-9) * length / width
rho_contact_ohm_cm2, contact_length = 1e-8, 10e-6
contact_R = strip_impedance(sheet * contact_length / width,
                            width * contact_length / (rho_contact_ohm_cm2 * 1e-4)).real
rho_slope, warming = 0.03, 60.0
warm_change = rho_slope * warming / rho_uohm_cm
inductance_bound = mu_0 * (film + metal + counter_nm * 1e-9) * length / width
fringe = 2 * film / width + film / length
leak_A_cm2, leak_V = 1e-6, 1.0
leak_ratio = leak_A_cm2 * 1e4 * area / leak_V / Y0.real
probe_V, coercive, breakdown = 0.05, 1.0, 4.0
probe_field = probe_V / film * 1e-8
switched_uC_cm2, switch_time = 40.0, 1e-6
switch_current = switched_uC_cm2 * 1e-2 * area / switch_time
print("NEGLECTED EFFECTS (rough inputs)")
print(f"counter-electrode: {counter_nm:.0f} nm Ru, {counter_rho:.0f} uOhm cm")
print(f"  adds to series resistance: {counter_R / 3:.2f} Ohm")
print(f"contact, {rho_contact_ohm_cm2:.0e} Ohm cm2, 10 um long: {contact_R:.3f} Ohm")
print(f"resistivity slope: {rho_slope:.2f} uOhm cm/K; warming 25 to 85 C: {warming:.0f} K")
print(f"  raises R/3 by {100 * warm_change:.1f} %, or {warm_change * R / 3:.2f} Ohm")
print(f"magnetic part of reactance at 1 MHz, upper estimate: {w0 * inductance_bound:.1e} Ohm")
print(f"electrode thickness correction (t/L)^2: {(metal / length)**2:.1e}")
print(f"fringe capacitance, order of magnitude: {100 * fringe:.3f} %")
print(f"leakage {leak_A_cm2:.0e} A/cm2 at {leak_V:.0f} V / film loss at 1 MHz: {leak_ratio:.1e}")
print(f"probe amplitude: {probe_V * 1000:.0f} mV; field: {probe_field:.3f} MV/cm")
print(f"rough coercive field: {coercive:.0f} MV/cm; breakdown: {breakdown:.0f} MV/cm")
print(f"switched charge: {switched_uC_cm2:.0f} uC/cm2 in {switch_time * 1e6:.0f} us")
print(f"  current: {switch_current * 1e3:.2f} mA; coercive voltage: {coercive * 1e8 * film:.2f} V")
print(f"  mean drop I R/3: {switch_current * R / 3:.3f} V; far end I R/2: {switch_current * R / 2:.3f} V")
print("every check passed")
```

Running it gives:

```
TESTS (R = 1)
largest relative error, network vs formula: 7.8e-05
series coefficients of p Z/R: 1, 1/3, -1/45, 2/945
network: electrode part at w tau = 0.01: 0.33333
network: far-end drop / input current: 0.49999
network: contacts at both ends: 0.08333
thickness/length 0.1: excess over 1/3 law: 0.98 %
w tau where Re Z is 1% below R/3 (no loss): 1.265
EXAMPLE INPUTS (rough typical values)
film thickness: 10 nm; relative permittivity: 30
film loss tangent: 0.02
Ru thickness: 10 nm; resistivity: 20 uOhm cm
strip length: 200 um; width: 50 um
EXAMPLE RESULTS
sheet resistance: 20.0 Ohm/sq; strip resistance R: 80.0 Ohm
capacitance per area: 2.656 uF/cm2; C: 265.6 pF
tau = R C: 21.25 ns; 1/(2 pi tau): 7.49 MHz
R/3: 26.67 Ohm
1% limit of R/3 law (no loss): 9.48 MHz
at 1 MHz: w tau = 0.1335
at 1 MHz: Re Z = 38.64 Ohm, Im Z = -599.2 Ohm
at 1 MHz: film part of Re Z = 11.98 Ohm
at 1 MHz: electrode part of Re Z = 26.66 Ohm
film part equals R/3 at 0.449 MHz
Re Z at 0.5 MHz: 50.62 Ohm; at 2 MHz: 32.63 Ohm
R/3 extracted from these two: 26.64 Ohm
f (MHz) | Re Z (Ohm) | electrode part (Ohm) | phase (deg) | Cp/C
  0.1 |  146.45 |  26.67 | -88.60 | 0.9998
  1.0 |   38.64 |  26.66 | -86.31 | 0.9959
 10.0 |   27.52 |  26.33 | -66.14 | 0.8054
100.0 |   15.85 |  15.73 | -43.86 | 0.1888
signal reach at 100 MHz (no loss): 77.4 um
NEGLECTED EFFECTS (rough inputs)
counter-electrode: 100 nm Ru, 10 uOhm cm
  adds to series resistance: 1.33 Ohm
contact, 1e-08 Ohm cm2, 10 um long: 0.089 Ohm
resistivity slope: 0.03 uOhm cm/K; warming 25 to 85 C: 60 K
  raises R/3 by 9.0 %, or 2.40 Ohm
magnetic part of reactance at 1 MHz, upper estimate: 3.8e-06 Ohm
electrode thickness correction (t/L)^2: 2.5e-09
fringe capacitance, order of magnitude: 0.045 %
leakage 1e-06 A/cm2 at 1 V / film loss at 1 MHz: 3.0e-06
probe amplitude: 50 mV; field: 0.050 MV/cm
rough coercive field: 1 MV/cm; breakdown: 4 MV/cm
switched charge: 40 uC/cm2 in 1 us
  current: 4.00 mA; coercive voltage: 1.00 V
  mean drop I R/3: 0.107 V; far end I R/2: 0.160 V
every check passed
```
